# Hall density and Hall mobility of two parallel electron channels

## Problem

A device contains two conducting sheets of electrons, one above the other. Each holds $10^{13}$ electrons per square centimetre. The mobility is $2000\ \mathrm{cm^2/(V\,s)}$ in channel 1 and $100\ \mathrm{cm^2/(V\,s)}$ in channel 2. A Hall measurement in a weak perpendicular magnetic field treats the pair as one conductor.

(a) Which Hall density and which Hall mobility does it report?

(b) Why does the Hall density differ from the total density, and also from the density of the fast channel?

(c) The total transverse current is zero. Is it zero in each channel?

**Assumptions.** Each sheet has one isotropic mass and one relaxation time, independent of energy. The sheets exchange no momentum, and both feel the same in-plane electric field. Transport is classical, so Landau quantization is left out.

**Units.** The algebra uses atomic units, $\hbar=e=m_e=1$; the electron charge is $-1$. Mobility is then an area, $\hbar\mu/e$ in ordinary units, and the magnetic field enters as $b=eB/\hbar$, an inverse area. The product $\mu b$ is a pure number. The data become

$$n_1=n_2=1.000\times10^{-3}\ \text{Å}^{-2},\qquad \mu_1=13164\ \text{Å}^2,\qquad \mu_2=658.2\ \text{Å}^2 .$$

## Hints

1. Find the steady mean velocity of electrons that are accelerated by the fields and lose their mean velocity in random collisions.
2. Write the current of each sheet for a given electric field. Since the field is common, it is the currents that add.
3. In a Hall bar the total transverse current vanishes. Impose this condition on the sum, and keep terms up to first order in $b$.
4. Define the Hall density so that a single channel would return its own density. Define the Hall mobility so that the product of the two is the zero-field sheet conductance.
5. For part (c), put the common transverse field back into the current of one sheet.

## Full solution

### Current in one sheet

Let $\mathbf v$ be the mean velocity of the electrons in one sheet. Between collisions the acceleration is $-(\mathbf E+\mathbf v\times\mathbf b)/m$, with $\mathbf b$ along $+z$. In a short time $dt$ a fraction $dt/\tau$ of the electrons collides, and their mean velocity is reset to zero. Because the collision rate is the same for all electrons, those that collide had the same mean velocity as the rest. Hence

$$\frac{d\mathbf v}{dt}=-\frac{\mathbf E+\mathbf v\times\mathbf b}{m}-\frac{\mathbf v}{\tau}.$$

In the steady state the left side is zero. Multiplying by $\tau$ and writing $\mu=\tau/m$ gives

$$\mathbf v=-\mu(\mathbf E+\mathbf v\times\mathbf b).$$

Since $\mathbf v\times\mathbf b=(v_yb,\,-v_xb)$, the components are

$$v_x=-\mu E_x-\mu b\,v_y,\qquad v_y=-\mu E_y+\mu b\,v_x .$$

The current density is $\mathbf j=-n\mathbf v$. Multiplying both equations by $-n$, and replacing $nv_y$ by $-j_y$ and $nv_x$ by $-j_x$, we find

$$j_x=n\mu E_x-\mu b\,j_y,\qquad j_y=n\mu E_y+\mu b\,j_x. \tag{1}$$

The mass and the relaxation time have entered through $\mu$ alone. At fixed mobilities the classical Hall result therefore does not depend on the masses.

### Adding the sheets at low field

With the driving field along $x$, both $E_y$ and $j_y$ are of first order in $b$. The term $\mu b\,j_y$ in (1) is then of second order and is dropped:

$$j_x=n\mu E_x,\qquad j_y=n\mu E_y+n\mu^2b\,E_x .$$

Define two sums over the channels,

$$S_1=n_1\mu_1+n_2\mu_2,\qquad S_2=n_1\mu_1^2+n_2\mu_2^2 .$$

The total currents are

$$J_x=S_1E_x,\qquad J_y=S_1E_y+S_2b\,E_x .$$

Setting $J_y=0$ gives $E_y=-b(S_2/S_1)E_x$. With $E_x=J_x/S_1$, the Hall coefficient is

$$R_H=\frac{E_y}{J_xb}=-\frac{S_2}{S_1^2}.$$

For one channel this is $-n\mu^2/(n\mu)^2=-1/n$, with the negative sign of electrons. The Hall density is therefore defined as $n_H=-1/R_H$, and the Hall mobility as $\mu_H=S_1/n_H$:

$$n_H=\frac{S_1^2}{S_2}=\frac{(n_1\mu_1+n_2\mu_2)^2}{n_1\mu_1^2+n_2\mu_2^2},\qquad
\mu_H=\frac{S_2}{S_1}=\frac{n_1\mu_1^2+n_2\mu_2^2}{n_1\mu_1+n_2\mu_2}. \tag{2}$$

### (a) The numbers

The sheet conductances, in units of $e^2/\hbar$, add to

$$S_1=13.164+0.658=13.822 .$$

The second sum is

$$S_2=(1.73297\times10^5+0.00433\times10^5)\ \text{Å}^2=1.7373\times10^5\ \text{Å}^2 .$$

Therefore

$$n_H=\frac{(13.822)^2}{1.7373\times10^5\ \text{Å}^2}=1.100\times10^{-3}\ \text{Å}^{-2}=1.10\times10^{13}\ \mathrm{cm^{-2}},$$

$$\mu_H=\frac{1.7373\times10^5\ \text{Å}^2}{13.822}=1.257\times10^4\ \text{Å}^2=1910\ \mathrm{cm^2/(V\,s)} .$$

These formulas were tested against a direct average over random free flights, both for these data and for a case with unequal densities and masses. The values for the present data are in the numerical output.

### (b) Where the missing electrons are

Let $N=n_1+n_2$. From (2), $N-n_H=(NS_2-S_1^2)/S_2$. The two products are

$$NS_2=n_1^2\mu_1^2+n_2^2\mu_2^2+n_1n_2(\mu_1^2+\mu_2^2),$$

$$S_1^2=n_1^2\mu_1^2+n_2^2\mu_2^2+2n_1n_2\mu_1\mu_2 .$$

The squares cancel in the difference, which leaves

$$NS_2-S_1^2=n_1n_2(\mu_1-\mu_2)^2,\qquad N-n_H=\frac{n_1n_2(\mu_1-\mu_2)^2}{S_2}\ge0. \tag{3}$$

For two electron channels in this model, the low-field Hall density cannot exceed the true density. It equals the true density when the mobilities are equal. Here the deficit is $9.00\times10^{-4}\ \text{Å}^{-2}$, or 45% of all electrons.

The reason lies in the weights. A channel contributes to the conductance in proportion to $n\mu$, but to the transverse drive in proportion to $n\mu^2$: one factor of $\mu$ sets its longitudinal current, and the other sets the deflection of that current. The slow channel supplies 4.8% of $S_1$ and 0.25% of $S_2$.

That small share of the conductance also explains why $n_H$ is not equal to $n_1$. With equal densities and $r=\mu_2/\mu_1=1/20$, equation (2) becomes

$$\frac{n_H}{n_1}=\frac{(1+r)^2}{1+r^2}=1+\frac{2r}{1+r^2}\approx1+2r,\qquad
\frac{\mu_H}{\mu_1}=\frac{1+r^2}{1+r}\approx1-r .$$

The slow channel adds a fraction $r$ to the conductance, and this enters $n_H$ squared. The Hall density is thus about 10% above $n_1$, and the Hall mobility about 5% below $\mu_1$. The density-averaged mobility $S_1/N=6911\ \text{Å}^2$ is a different quantity, a little over half of $\mu_H$.

The product $n_H\mu_H=S_1$ is the correct sheet conductance, by definition. A single channel with density $n_H$ and mobility $\mu_H$ would give the same zero-field resistance and the same low-field Hall voltage. These two measurements cannot show that a second channel is present.

### (c) Opposite transverse currents

Using $E_y=-\mu_Hb\,E_x$ in the low-field current of channel 1,

$$j_{y1}=n_1\mu_1(\mu_1-\mu_H)\,b\,E_x .$$

The difference of mobilities is

$$\mu_1-\mu_H=\frac{\mu_1(n_1\mu_1+n_2\mu_2)-n_1\mu_1^2-n_2\mu_2^2}{S_1}=\frac{n_2\mu_2(\mu_1-\mu_2)}{S_1}.$$

With $E_x=J_x/S_1$ this gives

$$\frac{j_{y1}}{J_xb}=\frac{n_1\mu_1\,n_2\mu_2(\mu_1-\mu_2)}{S_1^2}=567\ \text{Å}^2,\qquad \frac{j_{y2}}{J_xb}=-567\ \text{Å}^2 .$$

So the transverse current is not zero in each channel. The common Hall field is slightly too weak to balance the deflection in the fast channel and far too strong for the slow one. At $b=10^{-5}\ \text{Å}^{-2}$ each transverse current is about 0.6% of $J_x$. The two currents must close through paths between the sheets. If the sheets are insulated from each other along the bar, the assumption of a common transverse field has to be examined anew.

### When equation (2) must be changed

Suppose the relaxation time depends on energy, so that a sheet alone would have $R_H=-r_H/n$, with $r_H$ its Hall factor. Write its transverse drive as $c\,bE_x$. Setting $j_y=0$ for that sheet gives $R_H=-c/(n\mu)^2$, hence $c=r_Hn\mu^2$. Each term of $S_2$ then acquires its own factor $r_H$.

For a channel of holes, the charge is $+1$ and $\mathbf j=+n\mathbf v$. The same steps lead to (1) with the sign of $b$ reversed, so its term in $S_2$ is negative. The two terms can then cancel, and the bound in (3) no longer holds.

## Variation 1: How low is a low field?

**Question.** Up to what field does $n_H$ stay near its low-field value?

**Solution.** Now keep all powers of $b$. Inserting each equation of (1) into the other gives

$$j_x=\frac{n\mu}{1+\mu^2b^2}(E_x-\mu b\,E_y),\qquad j_y=\frac{n\mu}{1+\mu^2b^2}(E_y+\mu b\,E_x).$$

Let $A=\sum n\mu/(1+\mu^2b^2)$ and $C=\sum n\mu^2b/(1+\mu^2b^2)$. Then $J_x=AE_x-CE_y$ and $J_y=AE_y+CE_x$. The condition $J_y=0$ gives $E_y=-(C/A)E_x$ and $J_x=E_x(A^2+C^2)/A$, so that

$$n_H(b)=-\frac{J_xb}{E_y}=\frac{b(A^2+C^2)}{C}.$$

To simplify, write $P=\mu_1\mu_2$ and $D=(1+\mu_1^2b^2)(1+\mu_2^2b^2)$. A common denominator gives $C/b=(S_2+NP^2b^2)/D$. For the other factor, use $(1+i\mu b)/(1+\mu^2b^2)=1/(1-i\mu b)$:

$$A+iC=\sum\frac{n\mu}{1-i\mu b}=\frac{S_1-iNPb}{(1-i\mu_1b)(1-i\mu_2b)},\qquad A^2+C^2=\frac{S_1^2+N^2P^2b^2}{D}.$$

The factor $D$ cancels:

$$n_H(b)=\frac{S_1^2+N^2P^2b^2}{S_2+NP^2b^2}. \tag{4}$$

Expanding to order $b^2$ and using (3),

$$\frac{n_H(b)}{n_H(0)}-1\approx NP^2b^2\left(\frac{N}{S_1^2}-\frac1{S_2}\right)=\frac{NP^2\,n_1n_2(\mu_1-\mu_2)^2}{S_1^2S_2}\,b^2 .$$

For the given data the right side is $1.63\,(\mu_2b)^2$. When the densities are comparable, as here, the scale is set by the slow channel. For equal densities and $\mu_1\gg\mu_2$, the coefficient tends to $2\mu_2^2$, and $\mu_1$ drops out.

At $b=10^{-4}\ \text{Å}^{-2}$, which is 6.6 T, $\mu_1b=1.32$ is no longer small, but $\mu_2b=0.066$ is. The Hall density has risen by 0.70%. Within this model the condition $\mu_1b\ll1$ is thus sufficient here, but not necessary. This relies on a relaxation time independent of energy. Otherwise the fast sheet has a field dependence of its own on the scale $\mu_1b\sim1$. For a single valley of mass $0.2\,m_e$ and $\tau\propto E^{1/2}$ in the fast sheet, the rise at this field is 0.87% at 77 K and 2.4% at 300 K.

In the opposite limit, $\mu_2b\gg1$, the terms in $b^2$ dominate (4) and $n_H\to N$: the Hall effect then counts all electrons. This limit is formal for the present data. If the levels are broadened by $1/\tau$, with the same $\tau$ as in the mobility, the ratio of cyclotron energy to broadening is $(b/m)/(1/\tau)=\mu b$, so the fast channel would have well-separated Landau levels long before the limit is reached. Even at 6.6 T, the classical formula requires a temperature high enough to smear those levels.

## Variation 2: Finding the second channel

**Question.** Can the field dependence reveal both channels and return their densities and mobilities?

**Solution.** The longitudinal resistivity is $\rho=E_x/J_x=A/(A^2+C^2)$. A common denominator gives $A=[S_1+PTb^2]/D$ with $T=n_1\mu_2+n_2\mu_1$. Since $\rho(0)=1/S_1$,

$$\frac{\rho(b)}{\rho(0)}-1=\frac{S_1^2+S_1PTb^2}{S_1^2+N^2P^2b^2}-1=\frac{Pb^2(S_1T-N^2P)}{S_1^2+N^2P^2b^2}.$$

Multiplying out, $S_1T=(n_1^2+n_2^2)P+n_1n_2(\mu_1^2+\mu_2^2)$, while $N^2P=(n_1^2+n_2^2)P+2n_1n_2P$. Therefore

$$\frac{\rho(b)}{\rho(0)}-1=\frac{P\,n_1n_2(\mu_1-\mu_2)^2\,b^2}{S_1^2+N^2P^2b^2}. \tag{5}$$

In this model a single channel, or two of equal mobility, has no magnetoresistance. Here it is 0.071% at $b=10^{-5}\ \text{Å}^{-2}$ and 7.0% at $10^{-4}\ \text{Å}^{-2}$, about ten times the relative rise of $n_H$ at the same field. A real sample may have other sources of magnetoresistance, so a signal is evidence for a second channel rather than proof.

If two channels are known to be present, each with a relaxation time independent of energy, the four unknowns follow from four measured quantities: $S_1$, $S_2$, and the coefficients of $b^2$ in the magnetoresistance, $K$, and in the rise of $n_H$, $H$. Dividing the leading terms gives $K/H=S_2/(NP)$. Equations (5) and (3) give $K=P(NS_2-S_1^2)/S_1^2=NP/n_H-P$. Hence

$$NP=\frac{S_2H}{K},\qquad P=\frac{NP}{n_H}-K,\qquad \mu_1+\mu_2=\frac{S_2+NP}{S_1}.$$

The last relation holds because $(\mu_1+\mu_2)S_1=S_2+(n_1+n_2)\mu_1\mu_2$.

The values at $b=10^{-5}\ \text{Å}^{-2}$ give $K=7.092\times10^6\ \text{Å}^4$ and $H=7.075\times10^5\ \text{Å}^4$. Then $NP=1.733\times10^4\ \text{Å}^2$, $P=8.67\times10^6\ \text{Å}^4$ and $N=2.00\times10^{-3}\ \text{Å}^{-2}$. The mobilities have the sum $1.382\times10^4\ \text{Å}^2$ and the product $P$, so they are the roots of a quadratic equation: $1.316\times10^4$ and $658\ \text{Å}^2$. Finally, $n_1=(S_1-N\mu_2)/(\mu_1-\mu_2)=1.00\times10^{-3}\ \text{Å}^{-2}$, and $n_2=N-n_1$ is the same.

The inversion needs $H$, which at this field rests on a change of $n_H$ by 7 parts in $10^5$. An error of 1 part in $10^5$ in that change moves $\mu_2$ to $490$ or $827\ \text{Å}^2$ and $n_2$ to $1.31\times10^{-3}$ or $0.82\times10^{-3}\ \text{Å}^{-2}$, while $n_1$ and $\mu_1$ hardly move. Any other source of field dependence corrupts the result in the same way. With mass $0.2\,m_e$ and $\tau\propto E^{1/2}$ at 77 K, the fast sheet alone has $H\approx4\times10^5\ \text{Å}^4$, and the formulas above return $n_2=0.60\times10^{-3}\ \text{Å}^{-2}$ and $\mu_2\approx1280\ \text{Å}^2$. A larger field makes the change easier to measure, but the full expressions (4) and (5) should then be fitted in place of their leading terms.

## Computed results

```
channel 1 density: 1.0000e-03 A^-2 = 1.0e+13 cm^-2
channel 1 mobility: 13164.24 A^2 = 2000 cm^2/(V s)
channel 1 conductance n mu: 13.16424 e^2/hbar
channel 1 n mu^2: 1.73297e+05 A^2
channel 1 relaxation time: 345.520 hbar/eV
channel 1 broadening hbar/tau: 0.00289 eV
channel 2 density: 1.0000e-03 A^-2 = 1.0e+13 cm^-2
channel 2 mobility: 658.21 A^2 = 100 cm^2/(V s)
channel 2 conductance n mu: 0.65821 e^2/hbar
channel 2 n mu^2: 4.33243e+02 A^2
channel 2 relaxation time: 17.276 hbar/eV
channel 2 broadening hbar/tau: 0.05788 eV
chosen effective mass: 0.2 m_e
total conductance S1: 13.82245 e^2/hbar
sum S2 of n mu^2: 1.73730e+05 A^2
Hall density: 1.099751e-03 A^-2 = 1.09975e+13 cm^-2
Hall mobility: 12568.71 A^2 = 1909.52 cm^2/(V s)
true total density: 2.0000e-03 A^-2
density missed by Hall effect: 9.002494e-04 A^-2
Hall density / total density: 0.54988
density-averaged mobility S1/N: 6911.23 A^2
fast-channel share of conductance: 0.95238
fast-channel share of S2: 0.99751
channel 1 jy/(Jx b), low field: 567.167 A^2
channel 2 jy/(Jx b), low field: -567.167 A^2
field b: 1e-05 A^-2 = 0.6582 T
  mu1 b: 0.13164, mu2 b: 0.006582 (no unit)
  Hall density: 1.099828e-03 A^-2
  relative rise of Hall density: 7.0747e-05 (no unit)
  relative magnetoresistance: 7.0919e-04 (no unit)
field b: 1e-04 A^-2 = 6.5821 T
  mu1 b: 1.31642, mu2 b: 0.065821 (no unit)
  Hall density: 1.107465e-03 A^-2
  relative rise of Hall density: 7.0147e-03 (no unit)
  relative magnetoresistance: 6.9832e-02 (no unit)
rise coefficient / mu2^2: 1.6331 (no unit)
```
